# Atomic States and Reductive Elimination from Palladium and Platinum Dialkyls: a numerical check

```python
"""Why reductive elimination is more favourable from Pd(II) than Pt(II) dialkyls.

Result under test:
  dE(Pt) - dE(Pd) = [P(Pd) - P(Pt)] + [B(Pt) - B(Pd)],
with the promotion bracket the larger one.
  dE : energy of M(CH3)2 -> M(d10) + C2H6
  P  : atomic promotion energy E(d9s1, triplet) - E(d10, singlet)
  B  : energy of M(CH3)2 -> M(d9s1) + 2 CH3, the intrinsic bond sum
Molecules: PBE0 with scalar-relativistic effective core potentials.
Independent atomic check: all-electron radial Dirac equation with LDA.
Lengths in molecular geometries are in angstrom; printed energies are in eV.
"""
import os
for variable in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS", "MKL_NUM_THREADS"):
    os.environ[variable] = "1"
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, block_diag
from pyscf import gto, dft, lib

lib.num_threads(1)
EV = const.physical_constants["Hartree energy in eV"][0]
KJ = const.e * const.N_A / 1000.0
C_LIGHT = 1.0 / const.fine_structure
METALS = ("Pd", "Pt")
AUX = "def2-universal-jkfit"
GRID = {"Pd": (60, 194), "Pt": (60, 194), "P": (40, 110),
        "C": (35, 110), "H": (25, 50)}


def show(text):
    print(text, flush=True)


# ---------- molecular and atomic density-functional calculations ----------
def run_scf(mol, occupations=None, guess=None):
    method = dft.UKS if (mol.spin or occupations) else dft.RKS
    mf = method(mol).density_fit(auxbasis=AUX)
    mf.xc = "pbe0"
    mf.grids.atom_grid = GRID
    mf.conv_tol = 1e-6
    mf.max_cycle = 60
    if occupations:
        mf.irrep_nelec = occupations
    mf.kernel(dm0=guess)
    assert mf.converged, "SCF not converged"
    return mf


def atomic_state(metal, hole):
    """hole=0: d10 singlet; hole=1: d9s1 triplet, orbital symmetry kept."""
    mol = gto.M(atom=metal, basis="def2-tzvp", ecp={metal: "def2-tzvp"},
                symmetry=True, spin=2 * hole, verbose=0)
    assert mol.groupname == "SO3"
    occ = {}
    for name in mol.irrep_name:
        if name[0] == "s":
            occ[name] = (1 + hole, 1)
        elif name[0] in "pd":
            occ[name] = (1, 1)
        else:
            occ[name] = (0, 0)
    if hole:
        first_d = [name for name in mol.irrep_name if name[0] == "d"][0]
        occ[first_d] = (1, 0)
    return run_scf(mol, occ)


def rotor(symbol, axis, side, distance, bond, angle):
    """XH3 group; angle is origin-X-H in degrees."""
    axis, side = np.array(axis, float), np.array(side, float)
    third = np.cross(axis, side)
    centre = distance * axis
    atoms = [(symbol, tuple(centre))]
    theta = np.radians(angle)
    for phi in np.radians([0.0, 120.0, 240.0]):
        radial = np.cos(phi) * side + np.sin(phi) * third
        position = centre + bond * (-np.cos(theta) * axis
                                    + np.sin(theta) * radial)
        atoms.append(("H", tuple(position)))
    return atoms


def molecule(atoms, metal=None, spin=0):
    basis = {"default": "6-31g*"}
    ecp = {}
    if metal:
        atoms = [(metal, (0.0, 0.0, 0.0))] + atoms
        basis[metal] = "def2-tzvp"
        ecp[metal] = "def2-tzvp"
    return gto.M(atom=atoms, basis=basis, ecp=ecp, spin=spin, verbose=0)


def dimethyl(length):
    return (rotor("C", [1, 0, 0], [0, -1, 0], length, 1.10, 109.5)
            + rotor("C", [0, 1, 0], [-1, 0, 0], length, 1.10, 109.5))


def phosphine(length):
    return rotor("P", [-1, 0, 0], [0, -1, 0], length, 1.42, 118.0)


def metal_population(mf, letter):
    density = mf.make_rdm1()
    gross = np.einsum("ij,ji->i", density, mf.get_ovlp())
    labels = mf.mol.ao_labels(fmt=False)
    return sum(q for q, lab in zip(gross, labels)
               if lab[0] == 0 and letter in lab[2])


# ---------- radial Dirac equation in a kinetically balanced basis ----------
X_GRID = np.linspace(np.log(1e-8), np.log(45.0), 1000)
STEP = X_GRID[1] - X_GRID[0]
R = np.exp(X_GRID)
WEIGHT = R * STEP
REGULAR_SIZE = 24   # enough for orbitals that are regular at the nucleus
STEEP_SIZE = 34     # for the singular relativistic s1/2 and p1/2 orbitals


def radial_basis(kappa):
    ell = kappa if kappa > 0 else -kappa - 1
    count = REGULAR_SIZE if ell < 2 else 18
    if abs(kappa) == 1:
        count = STEEP_SIZE
    exponents = 0.015 * 2.4 ** np.arange(count)
    gauss = np.exp(-np.outer(R**2, exponents))
    large = R[:, None] ** (ell + 1) * gauss
    small = ((ell + 1 + kappa) * R[:, None] ** ell
             - 2 * exponents * R[:, None] ** (ell + 2)) * gauss
    norm = np.sqrt(WEIGHT @ large**2)
    large, small = large / norm, small / norm
    overlap = large.T @ (WEIGHT[:, None] * large)
    kinetic = 0.5 * small.T @ (WEIGHT[:, None] * small)
    return large, small, overlap, kinetic


BASES = {k: radial_basis(k) for k in (-1, 1, -2, 2, -3, 3, -4)}


def dirac_levels(kappa, potential, c, size=STEEP_SIZE, keep=7):
    """Lowest bound levels; c = infinity gives the Schroedinger equation."""
    if np.isinf(c):
        size = REGULAR_SIZE
    large, small, overlap, kinetic = BASES[kappa]
    large, small = large[:, :size], small[:, :size]
    overlap, kinetic = overlap[:size, :size], kinetic[:size, :size]
    n = len(overlap)
    weighted = (WEIGHT * potential)[:, None]
    v_large = large.T @ (weighted * large)
    if np.isinf(c):
        energy, vec = eigh(kinetic + v_large, overlap, check_finite=False)
        upper = large @ vec[:, :keep]
        return energy[:keep], upper, np.zeros_like(upper)
    v_small = small.T @ (weighted * small) / (4 * c**2)
    zero = np.zeros((n, n))
    ham = np.block([[v_large, kinetic], [kinetic, v_small - kinetic]])
    metric = np.block([[overlap, zero], [zero, kinetic / (2 * c**2)]])
    energy, vec = eigh(ham, metric, check_finite=False)
    bound = slice(n, n + keep)   # the first n levels are negative-energy ones
    return (energy[bound], large @ vec[:n, bound],
            small @ vec[n:, bound] / (2 * c))


def radial_atom(metal, d_count, s_count, c):
    """LDA total energy and valence s, d3/2, d5/2 orbital energies."""
    charge = {"Pd": 46, "Pt": 78}[metal]
    closed = {"Pd": (4, 3, 1, 0), "Pt": (5, 4, 2, 1)}[metal]
    occupations = {}
    for kappa in BASES:
        ell = kappa if kappa > 0 else -kappa - 1
        occupations[kappa] = [2.0 * abs(kappa)] * closed[ell]
    occupations[-1].append(s_count)
    occupations[2].append(0.4 * d_count)
    occupations[-3].append(0.6 * d_count)
    assert abs(sum(map(sum, occupations.values())) - charge) < 1e-12
    scaled = R * charge ** (1 / 3) / 0.8853
    screen = (charge - 1) * (1 - 1 / (1 + 0.6 * scaled) ** 2)
    diis = lib.diis.DIIS()
    diis.space = 7
    for _ in range(60):
        density = np.zeros_like(R)
        band = 0.0
        valence = {}
        for kappa, occ in occupations.items():
            if not occ:
                continue
            eps, p, q = dirac_levels(kappa, (screen - charge) / R, c)
            f = np.array(occ)
            m = len(f)
            density += (p[:, :m] ** 2 + q[:, :m] ** 2) @ f
            band += eps[:m] @ f
            valence[kappa] = eps[m - 1]
        inside = np.cumsum(WEIGHT * density)
        outer = np.cumsum(WEIGHT * density / R)
        # last term removes the quadrature error at the kink of 1/max(r,r')
        hartree = (inside / R + outer[-1] - outer
                   - STEP**2 * density / 12)
        rho = density / (4 * np.pi * R**2)
        exc, vxc = dft.libxc.eval_xc("lda,vwn", rho, spin=0, deriv=1)[:2]
        error = R * (hartree + vxc[0]) - screen
        total = band + WEIGHT @ (density * (-screen / R
                                            + 0.5 * hartree + exc))
        if np.max(np.abs(error)) < 1e-4:
            return total, valence[-1], valence[2], valence[-3]
        screen = diis.update(screen + 0.5 * error, xerr=error)
    raise AssertionError("radial atom not converged")


def midpoint_gap(metal, c):
    """Promotion energy from d9.5 s0.5, and spin-orbit constant zeta."""
    _, e_s, e32, e52 = radial_atom(metal, 9.5, 0.5, c)
    return (e_s - 0.4 * e32 - 0.6 * e52) * EV, 0.4 * (e52 - e32) * EV


def lowest_triplet_shift(zeta_value, exchange=0.3):
    """Diagonalize one d hole plus one s electron.

    Returns the shift from the triplet energy without spin-orbit coupling.
    """
    def spin_matrices(j):
        m = np.arange(j, -j - 1, -1)
        plus = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
        return ((plus + plus.T) / 2, (plus - plus.T) / 2j, np.diag(m))
    orbital, spin = spin_matrices(2), spin_matrices(0.5)
    one = np.eye(2)
    ham = np.zeros((20, 20), complex)
    for l_part, s_part in zip(orbital, spin):
        ham -= zeta_value * np.kron(np.kron(l_part, s_part), one)
        ham -= 2 * exchange * np.kron(np.eye(5), np.kron(s_part, s_part))
    return np.linalg.eigvalsh(ham)[0] + exchange / 2


# Exact hydrogenlike 1s energies are the reference for the radial solver.
solver_error = short_basis_error = schroedinger_error = 0.0
for nuclear_charge in (46, 78):
    coulomb = -nuclear_charge / R
    exact = C_LIGHT**2 * (np.sqrt(1 - (nuclear_charge / C_LIGHT)**2) - 1)
    full = dirac_levels(-1, coulomb, C_LIGHT)[0][0]
    short = dirac_levels(-1, coulomb, C_LIGHT, REGULAR_SIZE)[0][0]
    slow = dirac_levels(-1, coulomb, np.inf)[0][0]
    solver_error = max(solver_error, abs(full / exact - 1))
    short_basis_error = max(short_basis_error, abs(short / exact - 1))
    schroedinger_error = max(schroedinger_error,
                             abs(slow / (-nuclear_charge**2 / 2) - 1))
show(f"Hydrogenlike Dirac 1s, relative error, {STEEP_SIZE} functions: "
     f"{solver_error:.1e}")
show(f"Hydrogenlike Dirac 1s, relative error, {REGULAR_SIZE} functions: "
     f"{short_basis_error:.1e}")
show(f"Hydrogenlike Schroedinger 1s, relative error: {schroedinger_error:.1e}")

relativistic, nonrelativistic, zeta, level_shift = {}, {}, {}, {}
for metal in METALS:
    relativistic[metal], zeta[metal] = midpoint_gap(metal, C_LIGHT)
    nonrelativistic[metal] = midpoint_gap(metal, np.inf)[0]
    level_shift[metal] = lowest_triplet_shift(zeta[metal])
    show(f"{metal}: Dirac-LDA P, relativistic, nonrelativistic: "
         f"{relativistic[metal]:.3f}, {nonrelativistic[metal]:.3f} eV")
    show(f"{metal}: spin-orbit zeta, shift of lowest triplet level: "
         f"{zeta[metal]:.3f}, {level_shift[metal]:.3f} eV")
total_gap = (radial_atom("Pd", 9.0, 1.0, np.inf)[0]
             - radial_atom("Pd", 10.0, 0.0, np.inf)[0]) * EV
show(f"Pd: nonrelativistic LDA P from total energies: {total_gap:.3f} eV")

# ---------- reaction energies from separate molecular calculations ----------
M_C, M_P_II, M_P_0 = 2.03, 2.35, 2.20
show(f"Common geometry: M-C, M-P(II), M-P(0) = "
     f"{M_C}, {M_P_II}, {M_P_0} angstrom")
ethane_atoms = (rotor("C", [0, 0, 1], [1, 0, 0], 0.765, 1.095, 111.2)
                + rotor("C", [0, 0, -1], [-1, 0, 0], 0.765, 1.095, 111.2))
ethane_mol = molecule(ethane_atoms)
ethane = run_scf(ethane_mol).e_tot
methyl = run_scf(molecule(rotor("C", [0, 0, 1], [1, 0, 0],
                                0.0, 1.08, 90.0), spin=1)).e_tot
free_ligand = run_scf(molecule(phosphine(M_P_0)))
ligand_density = np.asarray(free_ligand.make_rdm1())
show(f"C-C bond energy D, fixed fragments: {(2*methyl - ethane)*EV:.3f} eV")

promotion, bonds, reaction, reaction_ligand = {}, {}, {}, {}
d_alkyl, d_product, s_alkyl, count_error = {}, {}, {}, {}
TEMPERATURE = 350.0


def translational_ts(mol):
    mass = mol.atom_mass_list(isotope_avg=True).sum() * const.atomic_mass
    kt = const.k * TEMPERATURE
    volume = kt / const.atm
    states = (2 * np.pi * mass * kt / const.h**2) ** 1.5 * volume
    return kt * (np.log(states) + 2.5) / const.e


for metal in METALS:
    closed_atom = atomic_state(metal, 0)
    d10, d9s1 = closed_atom.e_tot, atomic_state(metal, 1).e_tot
    promotion[metal] = (d9s1 - d10) * EV
    show(f"{metal}: promotion P, PBE0: {promotion[metal]:.3f} eV")

    alkyl = run_scf(molecule(dimethyl(M_C), metal))
    bonds[metal] = (d9s1 + 2 * methyl - alkyl.e_tot) * EV
    reaction[metal] = (d10 + ethane - alkyl.e_tot) * EV
    relaxed = reaction[metal] + min(0.0, promotion[metal])
    show(f"{metal}: intrinsic sum of two M-C bonds B: {bonds[metal]:.3f} eV")
    show(f"{metal}: bare elimination to d10: {reaction[metal]:.3f} eV")
    show(f"{metal}: bare elimination to lower atom state: {relaxed:.3f} eV")

    # Fragment densities are only starting guesses for these two molecules.
    atom_density = np.asarray(closed_atom.make_rdm1()).sum(axis=0)
    alkyl_density = np.asarray(alkyl.make_rdm1())
    product = run_scf(molecule(phosphine(M_P_0), metal),
                      guess=block_diag(atom_density, ligand_density))
    ligated = run_scf(molecule(dimethyl(M_C) + phosphine(M_P_II), metal),
                      guess=block_diag(alkyl_density, ligand_density))
    reaction_ligand[metal] = (product.e_tot + ethane - ligated.e_tot) * EV
    bind_0 = (d10 + free_ligand.e_tot - product.e_tot) * EV
    bind_ii = (alkyl.e_tot + free_ligand.e_tot - ligated.e_tot) * EV
    show(f"{metal}: PH3 binding to M(0), M(II): {bind_0:.3f}, {bind_ii:.3f} eV")
    show(f"{metal}: elimination with PH3: {reaction_ligand[metal]:.3f} eV")

    d_alkyl[metal] = metal_population(alkyl, "d")
    d_product[metal] = metal_population(product, "d")
    s_alkyl[metal] = metal_population(alkyl, "s") - 2
    show(f"{metal}: d population in dialkyl, M(PH3): "
         f"{d_alkyl[metal]:.2f}, {d_product[metal]:.2f} electrons")
    show(f"{metal}: valence s population in dialkyl: "
         f"{s_alkyl[metal]:.2f} electrons")
    occupied = alkyl.mo_occ > 0
    orbital_gap = (alkyl.mo_energy[~occupied].min()
                   - alkyl.mo_energy[occupied].max()) * EV
    show(f"{metal}: second-order spin-orbit scale zeta^2/orbital gap: "
         f"{zeta[metal]**2 / orbital_gap:.3f} eV")
    entropy_term = (translational_ts(product.mol) + translational_ts(ethane_mol)
                    - translational_ts(ligated.mol))
    show(f"{metal}: translational T*DeltaS at {TEMPERATURE:.0f} K, 1 atm: "
         f"{entropy_term:.3f} eV")
    rho = ligated._numint.get_rho(ligated.mol, ligated.make_rdm1(),
                                  ligated.grids)
    count_error[metal] = rho @ ligated.grids.weights - ligated.mol.nelectron
    show(f"{metal}: grid error in electron count, ligated dialkyl: "
         f"{count_error[metal]:.1e}")

promotion_part = promotion["Pd"] - promotion["Pt"]
bond_part = bonds["Pt"] - bonds["Pd"]
total_part = reaction["Pt"] - reaction["Pd"]
ligand_part = reaction_ligand["Pt"] - reaction_ligand["Pd"]
dirac_part = relativistic["Pd"] - relativistic["Pt"]
show(f"Promotion part of Pt-Pd difference: {promotion_part:.3f} eV"
     f" = {promotion_part * KJ:.0f} kJ/mol")
show(f"Bond part of Pt-Pd difference: {bond_part:.3f} eV")
show(f"Bare Pt-Pd reaction-energy difference: {total_part:.3f} eV"
     f" = {total_part * KJ:.0f} kJ/mol")
show(f"Promotion share of bare difference: {promotion_part/total_part:.2f}")
show(f"Pt-Pd difference with PH3: {ligand_part:.3f} eV"
     f" = {ligand_part * KJ:.0f} kJ/mol")
show(f"Dirac-LDA promotion difference Pd-Pt: {dirac_part:.3f} eV")

# The radial solver must reproduce the exact hydrogenlike energies.
assert solver_error < 1e-4
assert schroedinger_error < 1e-4
# The midpoint rule omits third-order changes with orbital occupation.
assert abs(total_gap - nonrelativistic["Pd"]) < 0.15
# Atomic order and the resulting order of independently computed reactions.
assert promotion["Pd"] > 0 > promotion["Pt"]
assert total_part > 0 and ligand_part > 0
assert promotion_part > abs(bond_part)
for metal in METALS:
    # The dialkyl has a lower metal d population than M(PH3), and some
    # valence s population, as expected for d9s1 character.
    assert d_alkyl[metal] < d_product[metal]
    assert s_alkyl[metal] > 0.3
    assert abs(level_shift[metal] + zeta[metal]) < 1e-8
    assert abs(count_error[metal]) < 0.01
# LDA without spin polarization is only a half-eV check on the PBE0 contrast.
assert abs(dirac_part - promotion_part) < 0.5
# Removing relativity must restore d10 below d9s1 in Pt.
assert nonrelativistic["Pt"] > 0
assert (nonrelativistic["Pt"] - relativistic["Pt"]
        > nonrelativistic["Pd"] - relativistic["Pd"] > 0)
print("all tests passed")
```

It prints:

```
Hydrogenlike Dirac 1s, relative error, 34 functions: 7.2e-07
Hydrogenlike Dirac 1s, relative error, 24 functions: 2.0e-04
Hydrogenlike Schroedinger 1s, relative error: 1.6e-06
Pd: Dirac-LDA P, relativistic, nonrelativistic: 1.433, 2.119 eV
Pd: spin-orbit zeta, shift of lowest triplet level: 0.183, -0.183 eV
Pt: Dirac-LDA P, relativistic, nonrelativistic: -0.023, 2.293 eV
Pt: spin-orbit zeta, shift of lowest triplet level: 0.519, -0.519 eV
Pd: nonrelativistic LDA P from total energies: 2.138 eV
Common geometry: M-C, M-P(II), M-P(0) = 2.03, 2.35, 2.2 angstrom
C-C bond energy D, fixed fragments: 4.331 eV
Pd: promotion P, PBE0: 0.776 eV
Pd: intrinsic sum of two M-C bonds B: 5.134 eV
Pd: bare elimination to d10: 0.028 eV
Pd: bare elimination to lower atom state: 0.028 eV
Pd: PH3 binding to M(0), M(II): 1.823, 0.957 eV
Pd: elimination with PH3: -0.838 eV
Pd: d population in dialkyl, M(PH3): 9.09, 9.61 electrons
Pd: valence s population in dialkyl: 0.62 electrons
Pd: second-order spin-orbit scale zeta^2/orbital gap: 0.007 eV
Pd: translational T*DeltaS at 350 K, 1 atm: 0.552 eV
Pd: grid error in electron count, ligated dialkyl: -9.6e-05
Pt: promotion P, PBE0: -0.433 eV
Pt: intrinsic sum of two M-C bonds B: 6.015 eV
Pt: bare elimination to d10: 2.117 eV
Pt: bare elimination to lower atom state: 1.684 eV
Pt: PH3 binding to M(0), M(II): 3.178, 1.296 eV
Pt: elimination with PH3: 0.235 eV
Pt: d population in dialkyl, M(PH3): 8.88, 9.39 electrons
Pt: valence s population in dialkyl: 0.92 electrons
Pt: second-order spin-orbit scale zeta^2/orbital gap: 0.057 eV
Pt: translational T*DeltaS at 350 K, 1 atm: 0.555 eV
Pt: grid error in electron count, ligated dialkyl: -2.5e-04
Promotion part of Pt-Pd difference: 1.208 eV = 117 kJ/mol
Bond part of Pt-Pd difference: 0.880 eV
Bare Pt-Pd reaction-energy difference: 2.089 eV = 202 kJ/mol
Promotion share of bare difference: 0.58
Pt-Pd difference with PH3: 1.073 eV = 104 kJ/mol
Dirac-LDA promotion difference Pd-Pt: 1.456 eV
all tests passed
```
